# Resonance self-broadening of a J=0 to J=1 line from dipole exchange: verification in Python

```python
"""Resonance self-broadening of a J=0 -> J=1 line by the dipole exchange C3/R^3.

Result under test: in the approximation that the collisions of each atom are
isotropically oriented, the Lorentzian full width (angular frequency) is
    Gamma = 2 pi I N C3/hbar = (I/2) N r_e c f lambda,
independent of the collision speed and hence of temperature at fixed N.
N: number density; f: absorption oscillator strength; r_e: classical electron
radius; C3/hbar = r_e c f lambda/(4 pi); b: impact parameter; v: relative speed;
z = C3/(hbar v b^2); S: 3x3 collision matrix of the symmetric pair state;
P = 1 - Re Tr S / 3; I = integral of P/z^2 over z from 0 to infinity.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, trapezoid, solve_ivp, quad
from scipy.spatial.transform import Rotation

c, hbar, kB = const.c, const.hbar, const.k
r_e = const.physical_constants["classical electron radius"][0]

# Model atom, round parameters
wavelength = 500e-9
f_osc = 1.0
mass = 40 * const.atomic_mass
density = 1e22
temperatures = (500.0, 1000.0)
omega0 = 2 * np.pi * c / wavelength
C3h = r_e * c * f_osc * wavelength / (4 * np.pi)      # C3/hbar, m^3/s


# Coupling: Coulomb mixed derivatives and classical normal modes (f = 1)
r1 = sp.symbols("x1 y1 z1")
r2 = sp.symbols("x2 y2 z2")
R_direction = (1, 2, 2)
coulomb = 1 / sp.sqrt(sum((R_direction[i] + r2[i] - r1[i])**2 for i in range(3)))
origin = {s: 0 for s in r1 + r2}
mixed = np.array([[float(sp.diff(coulomb, r1[i], r2[j]).subs(origin))
                   for j in range(3)] for i in range(3)])
length_unit = 5e-9
distance = 3 * length_unit
coupling = r_e * c**2 * mixed / length_unit**3
dynamical = np.block([[omega0**2 * np.eye(3), coupling],
                      [coupling, omega0**2 * np.eye(3)]])
mode_shifts = np.sqrt(np.linalg.eigvalsh(dynamical)) - omega0
expected_shifts = C3h / distance**3 * np.array([-2, -1, -1, 1, 1, 2])
assert np.allclose(mode_shifts, expected_shifts, rtol=1e-4)


def reduced_trace(z, steps=6000):
    """Tr S from the normal phase and the in-plane unimodular 2x2 problem."""
    edges = np.linspace(-np.pi / 2, np.pi / 2, steps + 1)
    p = np.ones(len(z), complex)
    q = np.zeros(len(z), complex)
    for left, right in zip(edges[:-1], edges[1:]):
        middle = 0.5 * (left + right)
        phase = 1.5 * z * (np.sin(right) - np.sin(left))
        co, si = np.cos(phase), 1j * np.sin(phase)
        c2, s2 = np.cos(2 * middle), np.sin(2 * middle)
        p, q = (co * p + si * (c2 * p + s2 * q),
                co * q + si * (s2 * p - c2 * q))
    return np.exp(-2j * z) + 2 * np.exp(1j * z) * p.real


# Universal number I; beyond z_max the mean of P is one
z_min, z_max = 1e-3, 20 * np.pi
z_grid = np.linspace(z_min, z_max, 3201)
P_grid = 1 - reduced_trace(z_grid).real / 3
integrand = P_grid / z_grid**2
I_number = z_min * integrand[0] + simpson(integrand, x=z_grid) + 1 / z_max
half = 1601
I_half = (z_min * integrand[0] + simpson(integrand[:half], x=z_grid[:half])
          + 1 / z_grid[half - 1])
assert abs(I_half / I_number - 1) < 1e-3
weak_coefficient = integrand[0]
assert abs(weak_coefficient - 4 / 3) < 1e-4
close = z_grid > 50
close_deviation = np.max(np.abs(P_grid[close] - 1 - np.cos(4 * z_grid[close]) / 3))
assert close_deviation < 0.1


# Full six-state pair: excitation stays (real) or is transferred (imaginary)
def six_state_traces(z):
    def rhs(theta, y):
        n = np.array([np.cos(theta), 0.0, np.sin(theta)])
        V = z * np.cos(theta) * (np.eye(3) - 3 * np.outer(n, n))
        H = np.kron(np.array([[0, 1], [1, 0]]), V)
        return (-1j * H @ y.reshape(6, 6)).ravel()
    sol = solve_ivp(rhs, (-np.pi / 2, np.pi / 2), np.eye(6, dtype=complex).ravel(),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    U = sol.y[:, -1].reshape(6, 6)
    return np.trace(U[:3, :3]), np.trace(U[3:, :3])


z_samples = np.array([0.7, 3.0])
stay_transfer = [six_state_traces(z) for z in z_samples]
for (stay, transfer), trace in zip(stay_transfer, reduced_trace(z_samples)):
    assert abs(stay.imag) < 1e-6 and abs(transfer.real) < 1e-6
    assert abs(stay + transfer - trace) < 1e-4


def real_time_S(b, v, steps=3000):
    """3x3 collision matrices by stepping in time along a tilted straight path."""
    axes = Rotation.from_euler("ZYZ", [0.4, 1.1, -0.7]).as_matrix()
    times = 1e-12 * np.sinh(np.linspace(-12, 12, steps + 1))
    U = np.tile(np.eye(3, dtype=complex), (len(b), 1, 1))
    for t0, t1 in zip(times[:-1], times[1:]):
        path = b[:, None] * axes[0] + v * 0.5 * (t0 + t1) * axes[1]
        R = np.sqrt(np.sum(path**2, axis=1))
        n = path / R[:, None]
        tau = C3h * (t1 - t0) / R**3
        row = (n[:, None, :] @ U)[:, 0, :]
        U = np.exp(-1j * tau)[:, None, None] * (
            U + (np.exp(3j * tau) - 1)[:, None, None] * n[:, :, None] * row[:, None, :])
    return U


# Rate per density at three speeds on one and the same impact-parameter grid
b_grid = np.geomspace(2e-9, 1e-6, 1200)
speeds = (300.0, 600.0, 1200.0)
direct_rates = []
for v in speeds:
    S = real_time_S(b_grid, v)
    P = 1 - np.trace(S, axis1=1, axis2=2).real / 3
    area = trapezoid(2 * np.pi * b_grid**2 * P, np.log(b_grid)) + np.pi * b_grid[0]**2
    direct_rates.append(v * area)
formula_rate = np.pi * C3h * I_number
assert np.allclose(direct_rates, formula_rate, rtol=5e-3)

# Random collision sequences with random orientations give exponential decay
rng = np.random.default_rng(7)
b_disc = 24e-9 * np.sqrt((np.arange(400) + 0.5) / 400)
S_disc = real_time_S(b_disc, 600.0).real
mean_count, histories = 3.0, 40000
counts = rng.poisson(mean_count, histories)
product = np.tile(np.eye(3), (histories, 1, 1))
for k in range(counts.max()):
    active = np.flatnonzero(counts > k)
    Q = Rotation.from_quat(rng.normal(size=(len(active), 4))).as_matrix()
    picked = S_disc[rng.integers(0, 400, len(active))]
    product[active] = Q @ picked @ Q.transpose(0, 2, 1) @ product[active]
simulated = np.trace(product, axis1=1, axis2=2).mean() / 3
mean_P = 1 - np.trace(S_disc, axis1=1, axis2=2).mean() / 3
exponential = np.exp(-mean_count * mean_P)
assert abs(simulated - exponential) < 0.015       # statistical error a few 1e-3

# Exponential decay at rate gamma: half height at detuning gamma
height = [quad(lambda t: np.exp(-t) * np.cos(x * t), 0, 50, limit=200)[0]
          for x in (0.0, 1.0)]
assert abs(height[1] / height[0] - 0.5) < 1e-6


# Speed dependence for scalar phase shifts from R^-n
def scalar_rate(n, v, b_low):
    b = np.geomspace(b_low, 300, 50000)
    path_integral = quad(lambda s: (1 + s * s)**(-n / 2), -np.inf, np.inf)[0]
    phase = path_integral / (v * b**(n - 1))
    loss = 2 * np.sin(phase / 2)**2
    return v * (trapezoid(2 * np.pi * b**2 * loss, np.log(b)) + np.pi * b_low**2)


exponents = {n: np.log(scalar_rate(n, 4.0, low) / scalar_rate(n, 1.0, low)) / np.log(4)
             for n, low in ((3, 0.05), (6, 0.3))}
for n, exponent in exponents.items():
    assert abs(exponent - (n - 3) / (n - 1)) < 3e-3

# Worked example
Gamma = 2 * density * formula_rate
width_Hz = Gamma / (2 * np.pi)
A_natural = 2 * r_e * omega0**2 * f_osc / (3 * c)
assert abs(Gamma / (0.5 * I_number * density * r_e * c * f_osc * wavelength) - 1) < 1e-12

print(f"wavelength = {wavelength*1e9:.0f} nm, f = {f_osc:.1f}")
print(f"mass = {mass/const.atomic_mass:.0f} u, density N = {density:.1e} m^-3")
print(f"classical electron radius = {r_e:.5e} m")
print(f"angular frequency omega0 = {omega0:.4e} rad/s")
print(f"C3/hbar = {C3h:.4e} m^3/s")
print(f"classical mode shifts at R = {distance*1e9:.0f} nm, in units of C3/(hbar R^3):")
print("  " + ", ".join(f"{x:.4f}" for x in mode_shifts * distance**3 / C3h))
print(f"universal number I = {I_number:.4f}")
print(f"I with half the z range = {I_half:.4f}")
print(f"width coefficient I/2 = {I_number/2:.4f}")
print(f"P/z^2 at z = {z_min:.3f}: {weak_coefficient:.5f}")
print(f"largest |P - 1 - cos(4z)/3| for 50 < z < {z_max:.1f}: {close_deviation:.4f}")
for z, (stay, transfer) in zip(z_samples, stay_transfer):
    print(f"z = {z:.1f}: trace/3 stay = {stay.real/3:.4f}, transfer = {transfer.imag/3:.4f} i")
print(f"gamma/N from formula = {formula_rate:.4e} m^3/s")
for v, rate in zip(speeds, direct_rates):
    print(f"gamma/N from real-time collisions, v = {v:.0f} m/s: {rate:.4e} m^3/s")
print(f"random sequences, mean collision number = {mean_count:.1f}")
print(f"  simulated coherence = {simulated:.4f}, exponential law = {exponential:.4f}")
for n, exponent in exponents.items():
    print(f"speed exponent of the rate for R^-{n}: {exponent:.4f}")
print(f"self-broadened FWHM Gamma = {Gamma:.4e} rad/s")
print(f"self-broadened FWHM = {width_Hz/1e9:.4f} GHz")
print(f"self-broadened FWHM in wavelength = {wavelength**2*width_Hz/c*1e12:.4f} pm")
print(f"natural FWHM = {A_natural/(2*np.pi)/1e9:.5f} GHz")
print(f"lambda/(2 pi) = {wavelength/(2*np.pi)*1e9:.2f} nm")
for T in temperatures:
    v_mean = np.sqrt(8 * kB * T / (np.pi * mass / 2))
    b_W = np.sqrt(C3h / v_mean)
    doppler = np.sqrt(8 * np.log(2) * kB * T / mass) / wavelength
    de_broglie = hbar / (mass / 2 * v_mean)
    assert density * b_W**3 < 0.05 and Gamma * b_W / v_mean < 0.2
    assert de_broglie < 0.01 * b_W and b_W < 0.2 * wavelength / (2 * np.pi)
    print(f"T = {T:.0f} K: mean relative speed = {v_mean:.1f} m/s, b_W = {b_W*1e9:.3f} nm")
    print(f"  N b_W^3 = {density*b_W**3:.2e}, Gamma b_W/v = {Gamma*b_W/v_mean:.3f}")
    print(f"  hbar/(mu v) = {de_broglie*1e9:.5f} nm, Doppler FWHM = {doppler/1e9:.3f} GHz")
    print(f"  pressure N k T = {density*kB*T:.1f} Pa")
print("finished without a failed check")
```

It prints:

```
wavelength = 500 nm, f = 1.0
mass = 40 u, density N = 1.0e+22 m^-3
classical electron radius = 2.81794e-15 m
angular frequency omega0 = 3.7673e+15 rad/s
C3/hbar = 3.3613e-14 m^3/s
classical mode shifts at R = 15 nm, in units of C3/(hbar R^3):
  -2.0000, -1.0000, -1.0000, 1.0000, 1.0000, 2.0000
universal number I = 2.4061
I with half the z range = 2.4061
width coefficient I/2 = 1.2031
P/z^2 at z = 0.001: 1.33333
largest |P - 1 - cos(4z)/3| for 50 < z < 62.8: 0.0371
z = 0.7: trace/3 stay = 0.3865, transfer = -0.0507 i
z = 3.0: trace/3 stay = -0.2465, transfer = 0.1739 i
gamma/N from formula = 2.5409e-13 m^3/s
gamma/N from real-time collisions, v = 300 m/s: 2.5406e-13 m^3/s
gamma/N from real-time collisions, v = 600 m/s: 2.5404e-13 m^3/s
gamma/N from real-time collisions, v = 1200 m/s: 2.5408e-13 m^3/s
random sequences, mean collision number = 3.0
  simulated coherence = 0.5157, exponential law = 0.5166
speed exponent of the rate for R^-3: 0.0000
speed exponent of the rate for R^-6: 0.5998
self-broadened FWHM Gamma = 5.0817e+09 rad/s
self-broadened FWHM = 0.8088 GHz
self-broadened FWHM in wavelength = 0.6745 pm
natural FWHM = 0.01415 GHz
lambda/(2 pi) = 79.58 nm
T = 500 K: mean relative speed = 727.5 m/s, b_W = 6.797 nm
  N b_W^3 = 3.14e-03, Gamma b_W/v = 0.047
  hbar/(mu v) = 0.00436 nm, Doppler FWHM = 1.518 GHz
  pressure N k T = 69.0 Pa
T = 1000 K: mean relative speed = 1028.9 m/s, b_W = 5.716 nm
  N b_W^3 = 1.87e-03, Gamma b_W/v = 0.028
  hbar/(mu v) = 0.00309 nm, Doppler FWHM = 2.147 GHz
  pressure N k T = 138.1 Pa
finished without a failed check
```
